# Chemical-potential drop across a line compound and the convex hull

## Why a formation energy does not give the driving force

Suppose that a hypothetical monoxide HfO has a Gibbs energy of formation of −4.8 eV from hafnium metal and oxygen gas. This looks like a strong driving force for growing a monoxide layer. But if the layer lies between Hf and HfO₂, and HfO₂ has a formation energy of −10 eV, the inference fails: two HfO units lower their energy by 0.4 eV on becoming Hf and HfO₂. The formation energy from the elements gives neither the size nor the sign of the oxygen-potential difference that drives diffusion through this layer. That difference depends on the phases touching it.

Consider a binary system A–B at fixed temperature and pressure, with flat, stress-free interfaces. Let \(x\) be the atomic fraction of B and \(g\) the Gibbs energy per atom, with the same elemental references for every phase. A line compound \(b\) has fixed composition \(x_b\), with \(0<x_b<1\), and energy \(g_b\). Any other phase at this composition is taken to have a higher energy. The B-poor neighbour is placed on the left and the B-rich neighbour on the right. The drop is defined as

\[
\Delta\mu_B=\mu_B^{\rm right}-\mu_B^{\rm left}. \tag{1}
\]

A positive drop therefore drives B from right to left, into the B-poor side.

## From tie-line slopes to the drop

For a phase of variable composition, \(G=n\,g(x)\), with \(n=n_A+n_B\) and \(x=n_B/n\). Since \(\partial x/\partial n_B=(1-x)/n\) and \(\partial x/\partial n_A=-x/n\), differentiation gives

\[
\mu_B=g+(1-x)g',\qquad \mu_A=g-xg'. \tag{2}
\]

Hence \(\mu_B-\mu_A=g'\), and

\[
(1-x)\mu_A+x\mu_B=g. \tag{3}
\]

A line compound is the limit of a very narrow, steep energy well. Its composition and energy are fixed, but the tangent slope at the bottom of the well can take a range of values. Equation (3) survives this limit; it fixes one combination of the two potentials and leaves the other free. Contact with a second phase fixes the remaining freedom.

At local equilibrium with phase \(i\), both potentials are continuous across the interface. Equation (3) then holds for both phases with the same \(\mu_A\) and \(\mu_B\):

\[
(1-x_i)\mu_A+x_i\mu_B=g_i,\qquad
(1-x_b)\mu_A+x_b\mu_B=g_b. \tag{4}
\]

Subtracting the second equation from the first gives \((x_i-x_b)(\mu_B-\mu_A)=g_i-g_b\), or

\[
\mu_B-\mu_A=s_i,\qquad s_i=\frac{g_i-g_b}{x_i-x_b}. \tag{5}
\]

The difference of potentials is the slope of the tie line. Writing the second part of (4) as \(g_b=\mu_B-(1-x_b)(\mu_B-\mu_A)\) and inserting (5),

\[
\mu_B=g_b+(1-x_b)s_i,\qquad \mu_A=\mu_B-s_i=g_b-x_bs_i. \tag{6}
\]

Let \(s_L\) and \(s_R\) be the slopes to the left and right neighbours. Applying (6) at each interface and subtracting,

\[
\boxed{\Delta\mu_B=(1-x_b)(s_R-s_L)},\qquad
\Delta\mu_A=-x_b(s_R-s_L). \tag{7}
\]

The energy \(g_b\) cancels explicitly but remains inside the slopes. The two drops have opposite signs and satisfy \((1-x_b)\Delta\mu_A+x_b\Delta\mu_B=0\), the Gibbs–Duhem relation at fixed composition.

## The energy below the neighbours' chord

Define the composition distances \(a=x_b-x_L\) and \(c=x_R-x_b\), both positive. From (5),

\[
g_L=g_b-as_L,\qquad g_R=g_b+cs_R. \tag{8}
\]

A mixture of the neighbours with overall composition \(x_b\) contains atomic fractions \(c/(a+c)\) of the left phase and \(a/(a+c)\) of the right phase. Its energy exceeds \(g_b\) by

\[
D=\frac{cg_L+ag_R}{a+c}-g_b
=\frac{ac}{a+c}(s_R-s_L). \tag{9}
\]

Solving (9) for the slope difference and inserting it in (7),

\[
\Delta\mu_B=N D,\qquad N=\frac{(1-x_b)(a+c)}{ac}. \tag{10}
\]

Because \(N>0\), the drop for a chosen pair is positive if and only if the compound lies below the chord joining that pair.

Two limits show the role of \(N\). If the neighbours are the pure elements, then \(a=x_b\) and \(c=1-x_b\), so \(\Delta\mu_B=D/x_b\): the drop is the formation energy released per B atom. If instead the right neighbour approaches the compound in composition, with \(c\ll a\), then \(N\simeq(1-x_b)/c\). A small energy \(D\) per atom can then correspond to a much larger potential drop.

## Which neighbours decide hull stability

Being below one chord does not exclude decomposition into another pair of phases. For a finite set of competing phases, with at least one on each side of \(x_b\), define

\[
s_L=\max_{x_i<x_b}s_i,\qquad s_R=\min_{x_i>x_b}s_i. \tag{11}
\]

These choices follow from stability. A line of slope \(s\) through the compound must not pass above any competing phase:

\[
g_i\ge g_b+s(x_i-x_b). \tag{12}
\]

For \(x_i>x_b\), division by a positive number gives \(s\le s_i\). For \(x_i<x_b\), division by a negative number reverses the inequality and gives \(s\ge s_i\). All the conditions together require \(s_L\le s\le s_R\).

Suppose first that \(s_L<s_R\). Choose \(s\) strictly between them. Every competing phase then lies strictly above the line in (12), including any polymorph at \(x_b\), by the assumption made at the start. Averaging over any mixture of competitors with mean composition \(x_b\) gives a mean energy greater than \(g_b\), because the term in \(x_i-x_b\) averages to zero. The compound is therefore a corner of the lower convex hull.

Now suppose that \(s_L\ge s_R\). Equation (9), applied to the phases selected by (11), gives \(D\le0\). Their mixture has an energy no higher than that of the compound, which therefore is not a corner. Thus, with the neighbours chosen by (11),

\[
\Delta\mu_B>0
\quad\Longleftrightarrow\quad
b\ \text{is a corner of the lower convex hull}. \tag{13}
\]

The word "corner" matters. A compound lying on a straight hull segment is on the hull, but has \(s_L=s_R\) and zero drop. If it lies above the hull, the formal drop is negative, and no pair of potentials makes it stable against all its competitors.

This equivalence was tested on 180 compounds in 30 random sets of eight phases. The 112 hull corners had positive drops equal to the allowed range of \(\mu_B\) found by linear programming; for the other 68, no allowed potentials existed.

## What the drop does to the layer

The factor \(N\) in (10) also counts atoms. Move one B atom from the right interface to the left. At the left, it converts \(n_L\) atoms of the left phase into \(n_b\) atoms of the compound. Conservation of all atoms and of B gives

\[
n_b=n_L+1,\qquad x_bn_b=x_Ln_L+1
\quad\Rightarrow\quad n_b=\frac{1-x_L}{a}. \tag{14}
\]

At the right, \(m_b+1\) atoms of the right phase release one B atom and form \(m_b\) atoms of the compound. The B balance is \(x_R(m_b+1)=x_bm_b+1\), so \(m_b=(1-x_R)/c\). Using \(1-x_L=1-x_b+a\) and \(1-x_R=1-x_b-c\),

\[
n_b+m_b
=\frac{1-x_b}{a}+1+\frac{1-x_b}{c}-1=N. \tag{15}
\]

One transferred B atom forms \(N\) atoms of compound, each releasing \(D\), in agreement with (10).

Suppose that B is the only mobile component, that its mobility is positive, and that the neighbours exchange no B with their own interiors. Then a positive drop makes the layer grow, and a negative one makes it shrink. A metal not yet saturated with oxygen breaks the last condition: it can draw oxygen from an oxide layer and thin it although the drop is positive. For a single product layer of thickness \(w\) in quasi-steady diffusion, let \(\bar M\) be the mean transport coefficient over the potential interval, so that the B flux is \(J=\bar M\Delta\mu_B/w\). If \(\Omega\) is the volume per atom of compound, then

\[
\frac{dw}{dt}=N\Omega\frac{\bar M\Delta\mu_B}{w}
\quad\Rightarrow\quad
w^2-w_0^2=2N\Omega\bar M\Delta\mu_B t, \tag{16}
\]

for constant \(\bar M\). In a stack, reactions driven by fluxes in adjacent layers must be added. A positive drop is then not sufficient for net growth at a given moment: a neighbouring layer may consume the compound faster than it forms. With local equilibrium at the interfaces, the flux through the thinning layer rises as \(1/w\), so the shrinking stops at a finite thickness, which may be very small. An interface resistance caps this flux, and the layer can then disappear altogether.

## Oxygen drop across hafnium dioxide

Take B as oxygen and A as hafnium at 1000 K. Use a rough formation energy of −10 eV per HfO₂, relative to metal and oxygen gas at 760 Torr. The dioxide has \(x_b=2/3\) and \(g_b=-10/3=-3.333\) eV per atom. Its slopes to the elements are

\[
s_L=\frac{0+3.333}{0-2/3}=-5\ {\rm eV},\qquad
s_R=\frac{0+3.333}{1-2/3}=10\ {\rm eV}. \tag{17}
\]

Equation (7) gives \(\Delta\mu_O=(1/3)(10+5)=5\) eV per oxygen atom, or 482 kJ/mol. The hafnium potential falls by 10 eV from the metal side to the gas side, so \(\Delta\mu_A=-10\) eV in (7); the program takes the hafnium drop as left minus right and prints it as a positive number.

Now insert the hypothetical HfO between Hf and HfO₂. Let \(G_1\) and \(G_2\) be the formation energies per HfO and HfO₂ unit. The reactions Hf + O → HfO and HfO + O → HfO₂ give the two interface potentials directly:

\[
\mu_O^{\rm left}=G_1,\qquad
\mu_O^{\rm right}=G_2-G_1,\qquad
\Delta\mu_O=G_2-2G_1. \tag{18}
\]

With \(G_2=-10\) eV held fixed, three trial energies give:

| \(G_1\) (eV) | \(\mu_O\) left, right (eV) | \(D\) (meV/atom) | Drop (eV) |
|---|---|---|---|
| −5.3 | −5.3, −4.7 | 150 | 0.6 |
| −5.0 | −5.0, −5.0 | 0 | 0 |
| −4.8 | −4.8, −5.2 | −100 | −0.4 |

In the first case \(a=1/2\) and \(c=1/6\), so \(N=4\), and \(4\times0.150=0.6\) eV. One oxygen atom moved through the layer forms four atoms, or two formula units, of HfO. The HfO₂ layer above it then has a drop of 4.7 eV, and the two drops add to 5.3 eV. This exceeds the 5 eV found without HfO because the metal now meets a different oxide, at a lower oxygen potential.

A hypothetical Hf₂O with formation energy −4.9 eV shows why (11) is needed. Place it between Hf and the unstable HfO of energy −4.8 eV. Its left potential is −4.9 eV. The right reaction, 2HfO → Hf₂O + O, gives \(2(-4.8)+4.9=-4.7\) eV, so the drop is +0.2 eV. But with HfO₂ on the right, 2HfO₂ → Hf₂O + 3O gives \((-20+4.9)/3=-5.033\) eV, and the drop is −0.133 eV. Hf₂O lies below the first chord but above the hull.

## Solubility and finite composition range

A neighbour with variable composition has a curve \(g(x)\) instead of a point. If the extreme slope in (11) occurs inside its composition range, then

\[
\frac{d}{dx}\frac{g_b-g(x)}{x_b-x}
=\frac{g_b-g(x)-g'(x)(x_b-x)}{(x_b-x)^2}=0. \tag{19}
\]

The tie-line slope therefore equals \(g'(x)\): the line is the common tangent, and (7) remains valid with the contact composition.

Hafnium metal dissolves much oxygen, roughly 20 atomic per cent at saturation, or \(\theta=0.25\) oxygen atoms per Hf. To estimate the effect, use a mean-field model with one interstitial site per Hf, site energy \(\epsilon\), and a round repulsion parameter \(u=2\) eV:

\[
G(\theta)=\epsilon\theta+\tfrac12u\theta^2
+kT[\theta\ln\theta+(1-\theta)\ln(1-\theta)]. \tag{20}
\]

Here \(G\) is per Hf atom, so \(\mu_O=dG/d\theta=\epsilon+u\theta+kT\ln[\theta/(1-\theta)]\). Subtracting the oxygen contribution,

\[
\mu_{\rm Hf}=G-\theta\mu_O
=-\tfrac12u\theta^2+kT\ln(1-\theta). \tag{21}
\]

With \(kT=0.0862\) eV this gives \(\mu_{\rm Hf}=-0.087\) eV at saturation; \(\epsilon\) is set so that this metal is in equilibrium with HfO₂. There \(\mu_O=(G_2-\mu_{\rm Hf})/2=-4.956\) eV, so the dioxide drop changes from 5 to 4.96 eV.

The effect matters more near the hull boundary. HfO ceases to be a corner when it coexists with saturated metal and HfO₂, at

\[
G_1=\mu_{\rm Hf}+\frac{G_2-\mu_{\rm Hf}}2
=\frac{G_2+\mu_{\rm Hf}}2=-5.044\ {\rm eV}. \tag{22}
\]

With the chosen \(u=2\) eV, a trial energy of −5.02 eV would thus pass the test against pure Hf and fail it against the dissolving metal. Without the repulsion the boundary would be −5.012 eV, and the same trial energy would pass both tests. For \(G_1=-5.3\) eV the drop falls from 0.60 to 0.57 eV.

The compound's own composition range can be represented by a parabolic well of curvature \(K\), with energy \(g_b\) and slope \(s_m=(s_L+s_R)/2\) at \(x_b\). At a displacement \(z\) from \(x_b\), the energy is \(g_b+s_mz+\tfrac12Kz^2\) and the tangent slope is \(t=s_m+Kz\). Requiring the tangent to pass through the left neighbour gives

\[
g_b+s_mz+\tfrac12Kz^2-t(a+z)=g_b-as_L
\quad\Rightarrow\quad t=s_L-\frac{Kz^2}{2a}. \tag{23}
\]

On the right, replacing \(-a\) by \(c\) gives \(t=s_R+Kz^2/(2c)\). To leading order the contacts are at \(z=\mp(s_R-s_L)/(2K)\). Since \(\mu_B=g_i+(1-x_i)t\) on a tangent through neighbour \(i\), the change in the drop is

\[
\delta(\Delta\mu_B)\simeq
\frac{(s_R-s_L)^2}{8K}
\left[\frac{1-x_L}{a}+\frac{1-x_R}{c}\right]
=\frac{N(s_R-s_L)^2}{8K}. \tag{24}
\]

The last equality uses (15). For HfO with \(G_1=-5.3\) eV and \(K=120\) eV, this is \(4(1.2)^2/960=0.006\) eV, matching the common-tangent result of 0.606 eV. The composition width is about 0.01, and the error of the line-compound value is about 1% of the drop. This size depends on the slope chosen at \(x_b\). For a slope \(s_0\) between \(s_L\) and \(s_R\), the same steps give \([(1-x_L)(s_0-s_L)^2/a+(1-x_R)(s_R-s_0)^2/c]/(2K)\) to leading order. The error roughly doubles, to about 2%, when \(s_0\) equals \(s_L\) or \(s_R\). Making the well ten times stiffer reduced the error by a factor of 10.2, close to the leading-order factor of 10.

## Conditions in a real oxidation layer

The 1000 K temperature and the −10 eV formation energy are in the regime of hafnium oxidation, but the latter is rough; the suboxides are model phases. Each of the following changes is applied separately to the 5 eV dioxide drop. Oxygen at 1 Torr instead of 760 Torr lowers it by 0.29 eV, through \(\tfrac12kT\ln(1/760)\). A hydrostatic compression of 1 GPa in the oxide alone, with a rough volume of 35 Å³ per HfO₂, would lower it by 0.11 eV. A flat layer facing the gas cannot carry such a normal stress: its growth stress lies in the plane, the first-order pressure term vanishes, and the elastic energy left at 1 GPa changes the drop by less than 0.001 eV for a Young's modulus of 150 to 250 GPa. If the transport coefficient is constant and the interfaces resist transport as much as 10 nm of oxide, a 100 nm layer retains \(100/110\) of the drop, or 4.55 eV. For these chosen values, departure from local equilibrium at the interfaces is the largest correction. A constant coefficient is a crude assumption here, because 5 eV is about \(58\,kT\). A coefficient set by defects, scaling for example as \(p_{\rm O_2}^{\pm1/6}\), varies by about eight orders of magnitude across the layer. This can change both the retained share and this ranking, and the flux is then set by a few \(kT\) of potential near one interface instead of by the whole drop. Lowering the oxygen pressure from 760 to 1 Torr reduces the flux by 6% for a constant coefficient. It leaves the flux essentially unchanged for \(p_{\rm O_2}^{-1/6}\) and cuts it to about a third for \(p_{\rm O_2}^{+1/6}\). The ranking concerns the drop, not the growth rate.

If the oxide conducts only ions and no current passes, 5 eV per oxygen atom and two electrons per oxide ion correspond to an open-circuit voltage of 2.5 V. This voltage measures the difference in the electrochemical potential of electrons between the two sides; part or all of it may fall at the interfaces instead of inside the oxide. If all of it fell evenly across 100 nm, the mean field would be 0.25 MV/cm. This is below the few MV/cm that is a rough breakdown scale for thin HfO₂ films near room temperature, but that comparison does not establish safety at 1000 K.

## Calculated quantities

```
random compounds on / off hull: 112 / 68
temperature: 1000 K, kT = 0.0862 eV
rough G of HfO2: -10.0 eV per formula unit
HfO2: g = -3.3333 eV/atom, s_L = -5.000, s_R = 10.000 eV
HfO2 alone: oxygen drop = 5.000 eV per O atom
  = 482 kJ/mol O
HfO2 alone: hafnium drop = 10.000 eV per Hf atom
trial HfO, G = -5.3 eV: s_L = -5.30, s_R = -4.10 eV
  mu_O left -5.30, right -4.70 eV
  depth D = +150 meV/atom, drop = +0.60 eV
trial HfO, G = -5.0 eV: s_L = -5.00, s_R = -5.00 eV
  mu_O left -5.00, right -5.00 eV
  depth D = -0 meV/atom, drop = -0.00 eV
trial HfO, G = -4.8 eV: s_L = -4.80, s_R = -5.60 eV
  mu_O left -4.80, right -5.20 eV
  depth D = -100 meV/atom, drop = -0.40 eV
stable trial HfO: atoms of HfO formed per O moved = 4.0
HfO2 drop with stable HfO beneath: 4.70 eV
sum of both drops: 5.30 eV
trial Hf2O: G = -4.9 eV, beside HfO of G = -4.8 eV
  drop between Hf and unstable HfO: +0.200 eV
  drop between Hf and HfO2: -0.133 eV
HfO well of curvature 120 eV: width 0.0101, drop 0.6061 eV
ten times stiffer: width 0.00100, drop 0.60060 eV
ratio of the two errors: 10.19
metal: saturation 0.25 O per Hf, repulsion 2.0 eV
  mu_Hf in saturated metal: -0.0873 eV
  HfO2 drop with saturated metal: 4.956 eV
  stable trial HfO: drop 0.572 eV, O per Hf 0.128
  G of HfO at which its drop vanishes: -5.044 eV
oxygen at 1 Torr changes HfO2 drop by -0.286 eV
compression 1 GPa, 35 A^3 per HfO2: -0.109 eV
layer 100 nm, interface resistance worth 10 nm
  drop left inside the layer: 4.55 eV
open-circuit voltage 2.50 V, mean field 0.25 MV/cm
```
